# Likelihood-Ratio Sensitivity of Mean Coverage in Kinetic Monte Carlo: a numerical check

```python
# Result under test: for a lattice Markov process with propensities a_j = k_j*h_j,
#   d E[theta(t)] / d ln k_j = E[ theta(t) * M_j ],  M_j = N_j - integral_0^t a_j ds,
# theta = coverage, N_j = number of events of process j, k_j = its rate constant.
# Averages run over unperturbed kinetic Monte Carlo (KMC) trajectories.
# Reference: master equation on all lattice states, differentiated numerically.
# Model: O2 adsorbs on empty neighbour pairs (k_ads per pair), each O leaves
# as SiO (k_des per atom); the start is a bare surface.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.sparse import csr_matrix, bmat
from scipy.sparse.linalg import expm_multiply

# ---------- rough typical inputs, active oxidation of silicon ----------
pressure_torr, gas_temp, surf_temp = 2e-6, 300.0, 1100.0
sticking, barrier_ev, prefactor = 0.1, 3.3, 1e15
lattice_nm = 0.543
hop_barrier_ev, hop_prefactor, attraction_ev = 2.4, 1e13, 0.1
n_sites, t_end, t_short, window = 8, 10.0, 1.0, 4.0
n_traj = 200000

kt_ev = const.k * surf_temp / const.e
o2_mass = 31.998 * const.atomic_mass
flux = pressure_torr * const.torr / np.sqrt(
    2 * np.pi * o2_mass * const.k * gas_temp)          # per m2 per s
site_density = 2 / (lattice_nm * 1e-9) ** 2            # per m2
k_ads = sticking * flux / site_density
k_des = prefactor * np.exp(-barrier_ev / kt_ev)
k_hop = hop_prefactor * np.exp(-hop_barrier_ev / kt_ev)


# ---------- master equation ----------
def ring(n):
    return [(i, (i + 1) % n) for i in range(n)]


def jump_matrices(n, bonds, slow=0.0):
    """Jump matrices at unit rate constants; slow = attraction/kT per neighbour."""
    size = 2 ** n
    ads, des, hop = (np.zeros((size, size)) for _ in range(3))
    for x in range(size):
        neighbours = np.zeros(n)
        for i, j in bonds:
            bi, bj = x >> i & 1, x >> j & 1
            neighbours[i] += bj
            neighbours[j] += bi
            flipped = x ^ (1 << i) ^ (1 << j)
            if bi + bj == 0:
                ads[x, flipped] += 1
            elif bi + bj == 1:
                hop[x, flipped] += 1
        for i in range(n):
            if x >> i & 1:
                des[x, x ^ (1 << i)] += np.exp(-slow * neighbours[i])
    return ads, des, hop


def generator(jumps):
    return jumps - np.diag(jumps.sum(axis=1))


def coverage_vector(n):
    return np.array([bin(x).count("1") / n for x in range(2 ** n)])


def mean_coverage(mats, ka, kd, kh=0.0, t=t_end):
    q = generator(ka * mats[0] + kd * mats[1] + kh * mats[2])
    return expm(q * t)[0] @ coverage_vector(int(np.log2(len(q)) + 0.5))


def difference_sensitivity(mats, ka, kd, which, kh=0.0, t=t_end, h=1e-3):
    up, down = [ka, kd], [ka, kd]
    up[which] *= np.exp(h)
    down[which] *= np.exp(-h)
    return (mean_coverage(mats, *up, kh, t)
            - mean_coverage(mats, *down, kh, t)) / (2 * h)


mats = jump_matrices(n_sites, ring(n_sites))
theta_of = coverage_vector(n_sites)
q_full = generator(k_ads * mats[0] + k_des * mats[1])
m_ref = mean_coverage(mats, k_ads, k_des)
s_ref = [difference_sensitivity(mats, k_ads, k_des, j) for j in (0, 1)]
s_short = [difference_sensitivity(mats, k_ads, k_des, j, t=t_short)
           for j in (0, 1)]

# Time scaling: the logarithmic sensitivities sum to t * d(mean)/dt.
scaling_rhs = t_short * (expm(q_full * t_short)[0] @ q_full @ theta_of)
assert abs(sum(s_short) - scaling_rhs) < 1e-6

# ---------- moments of the desorption score from the master equation ----------
q_t = csr_matrix(q_full.T)
jump_t = csr_matrix(k_des * mats[1].T)
b_t = csr_matrix(generator(k_des * mats[1]).T)
augmented = csr_matrix(bmat([[q_t, None, None], [b_t, q_t, None],
                             [jump_t, 2 * b_t, q_t]]))
bare = np.zeros(2 ** n_sites)
bare[0] = 1.0


def score_moments(t, tau):
    """State-resolved moments 0,1,2 of the score gathered in the last tau."""
    p = expm_multiply(q_t * (t - tau), bare) if t > tau else bare
    start = np.concatenate([p, 0 * p, 0 * p])
    return expm_multiply(augmented * tau, start).reshape(3, -1)


def estimator_stats(t, tau, centre=None):
    g0, g1, g2 = score_moments(t, tau)
    c = g0 @ theta_of if centre is None else centre
    mean = g1 @ theta_of
    return mean, np.sqrt(g2 @ (theta_of - c) ** 2 - mean ** 2)


g0, g1, g2 = score_moments(t_end, t_end)
full_mean, full_sd = estimator_stats(t_end, t_end)
raw_sd = estimator_stats(t_end, t_end, 0.0)[1]
assert abs(full_mean - s_ref[1]) < 1e-6
best_c = (g2 @ theta_of) / g2.sum()
best_sd = estimator_stats(t_end, t_end, best_c)[1]
des_propensity = k_des * n_sites * theta_of
grid = np.linspace(0, t_end, 401)
p_grid = expm_multiply(q_t, bare, start=0, stop=t_end, num=401, endpoint=True)
expected_events = simpson(p_grid @ des_propensity, x=grid)
assert abs(g2.sum() - expected_events) < 1e-5 * expected_events

# Long-time growth of the variance of the centred estimator.
sd20, sd40 = (estimator_stats(t, t)[1] for t in (20.0, 40.0))
p_late = expm_multiply(q_t * 40.0, bare)
var_theta = p_late @ theta_of ** 2 - (p_late @ theta_of) ** 2
slope_law = var_theta * (p_late @ des_propensity)
slope_seen = (sd40 ** 2 - sd20 ** 2) / 20.0
assert abs(slope_seen / slope_law - 1) < 1e-3
win_mean, win_sd = estimator_stats(t_end, window)
win_sd40 = estimator_stats(40.0, window)[1]
bias2, bias4 = (estimator_stats(t_end, w)[0] - full_mean for w in (2.0, 4.0))
forget_rate = np.log(bias2 / bias4) / 2.0

# ---------- kinetic Monte Carlo, many trajectories side by side ----------
size = 2 ** n_sites
target = np.zeros((size, 2 * n_sites), dtype=int)
rate = np.zeros((size, 2 * n_sites))
for x in range(size):
    for i in range(n_sites):
        pair = (1 << i) | (1 << ((i + 1) % n_sites))
        target[x, i], rate[x, i] = x | pair, k_ads * ((x & pair) == 0)
        target[x, n_sites + i] = x & ~(1 << i)
        rate[x, n_sites + i] = k_des * (x >> i & 1)
cumulative = np.cumsum(rate, axis=1)
total = cumulative[:, -1]
propensity = np.array([rate[:, :n_sites].sum(1), rate[:, n_sites:].sum(1)])


def simulate(t_stop, tau, rng):
    state, clock = np.zeros(n_traj, dtype=int), np.zeros(n_traj)
    counts, integrals = np.zeros((2, n_traj)), np.zeros((2, n_traj))
    recent, finished = np.zeros(n_traj), np.zeros(n_traj)
    live = np.arange(n_traj)
    while live.size:
        s, begin = state[live], clock[live]
        next_time = begin + rng.exponential(size=live.size) / total[s]
        end = np.minimum(next_time, t_stop)
        integrals[:, live] += propensity[:, s] * (end - begin)
        overlap = np.maximum(0, end - np.maximum(begin, t_stop - tau))
        recent[live] -= propensity[1, s] * overlap
        fired = next_time < t_stop
        live, s, begin, end = live[fired], s[fired], begin[fired], end[fired]
        finished[live] += propensity[1, s] * (end - begin)
        mark = rng.random(live.size) * total[s]
        pick = (cumulative[s] <= mark[:, None]).sum(axis=1)
        pick = np.minimum(pick, 2 * n_sites - 1)
        is_des = (pick >= n_sites).astype(int)
        counts[is_des, live] += 1
        recent[live] += is_des * (end > t_stop - tau)
        state[live], clock[live] = target[s, pick], end
    return theta_of[state], counts, integrals, recent, finished


def covariance(a, b):
    return np.cov(a, b)[0, 1]


def standard_error(sample):
    return sample.std(ddof=1) / np.sqrt(n_traj)


rng = np.random.default_rng(20240)
theta, counts, integrals, recent, finished = simulate(t_end, window, rng)
score = counts - integrals
root_n = np.sqrt(n_traj)
limit = 4.5                                   # allowed deviation, standard errors

assert abs(theta.mean() - m_ref) < limit * standard_error(theta)
kmc_s, kmc_err = [], []
for j in (0, 1):
    assert abs(score[j].mean()) < limit * standard_error(score[j])
    kmc_s.append(covariance(theta, score[j]))
    kmc_err.append(standard_error((theta - theta.mean()) * score[j]))
    assert abs(kmc_s[j] - s_ref[j]) < limit * kmc_err[j]
    assert abs(kmc_s[j]) > 20 * kmc_err[j]    # the test can tell S from zero
raw_s = (theta * score[1]).mean()
assert abs(raw_s - s_ref[1]) < limit * raw_sd / root_n
kmc_sd = ((theta - theta.mean()) * score[1]).std(ddof=1)
assert abs(kmc_sd / full_sd - 1) < 0.03       # sampling error of a spread
assert abs((theta * score[1]).std(ddof=1) / raw_sd - 1) < 0.03
assert abs(score[1].var() / expected_events - 1) < 0.03
fitted_c = covariance(theta * score[1], score[1]) / score[1].var(ddof=1)
assert abs(fitted_c - best_c) < 0.02
win_kmc = covariance(theta, recent)
assert abs(win_kmc - win_mean) < limit * win_sd / root_n

# Finite change of the rate constant by reweighting the same trajectories.
delta = 0.2
weight = (1 + delta) ** counts[1] * np.exp(-delta * integrals[1])
reweighted = theta * weight
m_changed = mean_coverage(mats, k_ads, (1 + delta) * k_des)
assert abs(reweighted.mean() - m_changed) < limit * standard_error(reweighted)

# Leaving out the unfinished last waiting time spoils the estimator.
bad_score = counts[1] - finished
bad_s = (theta * bad_score).mean()
assert abs(bad_s - s_ref[1]) > 10 * standard_error(theta * bad_score)

# Transient: same estimator at a short time.
theta1, counts1, integrals1, _, _ = simulate(t_short, t_short, rng)
kmc_short = []
for j in (0, 1):
    score1 = counts1[j] - integrals1[j]
    kmc_short.append(covariance(theta1, score1))
    err = standard_error((theta1 - theta1.mean()) * score1)
    assert abs(kmc_short[j] - s_short[j]) < limit * err

# ---------- use of the sensitivity, and size of neglected effects ----------
barrier_shift = 0.02
linear_shift = -s_ref[1] * barrier_shift / kt_ev
true_shift = mean_coverage(
    mats, k_ads, k_des * np.exp(-barrier_shift / kt_ev)) - m_ref
assert abs(linear_shift / true_shift - 1) < 0.15
hot_kt = const.k * (surf_temp + 10) / const.e
m_hot = mean_coverage(mats, k_ads, prefactor * np.exp(-barrier_ev / hot_kt))

torus = [(3 * r + c, 3 * r + (c + 1) % 3) for r in range(3) for c in range(3)]
torus += [(3 * r + c, 3 * ((r + 1) % 3) + c) for r in range(3) for c in range(3)]
variants = [
    ("with O hopping", mats, k_ads, k_hop),
    ("with 0.1 eV attraction", jump_matrices(
        n_sites, ring(n_sites), attraction_ev / kt_ev), k_ads, 0.0),
    ("ring of 9 sites", jump_matrices(9, ring(9)), k_ads, 0.0),
    ("3 x 3 periodic square", jump_matrices(9, torus), k_ads / 2, 0.0)]

print(f"O2 pressure {pressure_torr:.1e} Torr, gas {gas_temp:.0f} K")
print(f"surface temperature {surf_temp:.0f} K, kT = {kt_ev:.5f} eV")
print(f"sticking {sticking}, SiO barrier {barrier_ev} eV, prefactor {prefactor:.0e} 1/s")
print(f"silicon lattice constant {lattice_nm} nm")
print(f"O2 flux {flux * 1e-4:.3e} 1/(cm2 s), sites {site_density * 1e-4:.3e} 1/cm2")
print(f"k_ads = {k_ads:.4f} 1/s per pair, k_des = {k_des:.4f} 1/s per atom")
print(f"ring sites {n_sites}, time {t_end} s, trajectories {n_traj}")
print(f"mean coverage: master equation {m_ref:.5f}, KMC {theta.mean():.5f}")
print(f"trajectory 0: coverage {theta[0]:.3f}, SiO events {counts[1, 0]:.0f}, "
      f"integral {integrals[1, 0]:.4f}, score {score[1, 0]:.4f}")
for j, name in ((0, "k_ads"), (1, "k_des")):
    print(f"d coverage/d ln {name}: finite difference {s_ref[j]:.5f}, "
          f"KMC {kmc_s[j]:.5f} +- {kmc_err[j]:.5f}")
print(f"d coverage/d k_des: finite difference {s_ref[1] / k_des:.5f} s, "
      f"KMC {kmc_s[1] / k_des:.5f} s")
print(f"mean desorption score, KMC {score[1].mean():.5f}")
print(f"uncentred KMC estimate for k_des {raw_s:.5f}")
print(f"expected SiO events {expected_events:.4f}, KMC score variance {score[1].var():.4f}")
print(f"spread per trajectory: uncentred {raw_sd:.4f}, centred {full_sd:.4f}, "
      f"KMC centred {kmc_sd:.4f}")
print(f"best constant c* {best_c:.4f} (KMC {fitted_c:.4f}), spread there {best_sd:.4f}")
print(f"centred spread at 20 s {sd20:.4f}, at 40 s {sd40:.4f}")
print(f"variance growth {slope_seen:.5f} 1/s, law {slope_law:.5f} 1/s")
print(f"window {window} s: exact mean {win_mean:.5f}, KMC {win_kmc:.5f}")
print(f"window spread at 10 s {win_sd:.4f}, at 40 s {win_sd40:.4f}")
print(f"window bias: 2 s {bias2:.5f}, 4 s {bias4:.5f}, decay rate {forget_rate:.3f} 1/s")
print(f"k_des raised by {delta:.0%}: coverage {m_changed:.5f}, reweighted {reweighted.mean():.5f}")
print(f"last interval left out: estimate {bad_s:.5f}, "
      f"centred {covariance(theta, bad_score):.5f}, mean score {bad_score.mean():.4f}")
print(f"at {t_short} s, k_ads: difference {s_short[0]:.5f}, KMC {kmc_short[0]:.5f}")
print(f"at {t_short} s, k_des: difference {s_short[1]:.5f}, KMC {kmc_short[1]:.5f}")
print(f"at {t_short} s, sum {sum(s_short):.5f}, t*d(mean)/dt {scaling_rhs:.5f}")
print(f"barrier +{barrier_shift} eV: linear shift {linear_shift:.5f}, true {true_shift:.5f}")
print(f"surface 10 K hotter (k_des only): coverage {m_hot:.5f}")
print(f"hopping: barrier {hop_barrier_ev} eV, prefactor {hop_prefactor:.0e} 1/s, "
      f"rate {k_hop:.1f} 1/s")
for name, matrices, ka, kh in variants:
    print(f"{name}: coverage {mean_coverage(matrices, ka, k_des, kh):.5f}, "
          f"d/d ln k_des {difference_sensitivity(matrices, ka, k_des, 1, kh):.5f}")
print("tests ok")
```

It prints:

```
O2 pressure 2.0e-06 Torr, gas 300 K
surface temperature 1100 K, kT = 0.09479 eV
sticking 0.1, SiO barrier 3.3 eV, prefactor 1e+15 1/s
silicon lattice constant 0.543 nm
O2 flux 7.171e+14 1/(cm2 s), sites 6.783e+14 1/cm2
k_ads = 0.1057 1/s per pair, k_des = 0.7597 1/s per atom
ring sites 8, time 10.0 s, trajectories 200000
mean coverage: master equation 0.18995, KMC 0.18979
trajectory 0: coverage 0.000, SiO events 8, integral 9.6425, score -1.6425
d coverage/d ln k_ads: finite difference 0.13186, KMC 0.13274 +- 0.00091
d coverage/d ln k_des: finite difference -0.13185, KMC -0.13408 +- 0.00120
d coverage/d k_des: finite difference -0.17354 s, KMC -0.17648 s
mean desorption score, KMC -0.00055
uncentred KMC estimate for k_des -0.13418
expected SiO events 10.5317, KMC score variance 10.4963
spread per trajectory: uncentred 0.8607, centred 0.5364, KMC centred 0.5379
best constant c* 0.2082 (KMC 0.2090), spread there 0.5332
centred spread at 20 s 0.7609, at 40 s 1.0777
variance growth 0.02912 1/s, law 0.02912 1/s
window 4.0 s: exact mean -0.13057, KMC -0.13222
window spread at 10 s 0.3723, at 40 s 0.3723
window bias: 2 s 0.01360, 4 s 0.00127, decay rate 1.185 1/s
k_des raised by 20%: coverage 0.16684, reweighted 0.16622
last interval left out: estimate 0.01594, centred -0.08573, mean score 0.5357
at 1.0 s, k_ads: difference 0.11133, KMC 0.11127
at 1.0 s, k_des: difference -0.04106, KMC -0.04125
at 1.0 s, sum 0.07028, t*d(mean)/dt 0.07028
barrier +0.02 eV: linear shift 0.02782, true 0.02899
surface 10 K hotter (k_des only): coverage 0.15139
hopping: barrier 2.4 eV, prefactor 1e+13 1/s, rate 101.0 1/s
with O hopping: coverage 0.18606, d/d ln k_des -0.12805
with 0.1 eV attraction: coverage 0.35935, d/d ln k_des -0.21403
ring of 9 sites: coverage 0.18995, d/d ln k_des -0.13185
3 x 3 periodic square: coverage 0.18716, d/d ln k_des -0.12911
tests ok
```
